# Diffuson and Cahill minimum thermal conductivities at equal sound speed

## Problem

In a strongly disordered solid most vibrations do not travel as waves over many wavelengths. Two estimates of the thermal conductivity $\kappa$ that remains are in use. Cahill's model lets a wave run for half a period before it is scattered. The diffuson estimate lets vibrational energy wander from atom to atom. When the temperature $T$ is high enough for every mode to be classical, both have the form

$$
\kappa=A\,k_B n^{2/3}v,\qquad v=\frac{2v_T+v_L}{3},
$$

where $n$ is the number of atoms per volume and $v_T$, $v_L$ are the transverse and longitudinal sound speeds. The published coefficients are $A_C=1.21$ for Cahill's model and $A_d=0.76$ for the diffuson estimate.

(a) Show that, for the same $n$ and $v$, the diffuson estimate is 37 percent lower.

(b) Find the mean vibrational frequency that the coefficient 0.76 implies, if the diffuson estimate is read as a hopping model.

(c) Evaluate both estimates for a model solid with $n=5\times10^{28}\ \mathrm{m^{-3}}$, $v_T=3000$ m/s and $v_L=5000$ m/s.

SI units are used, as conductivities and sound speeds are awkward in atomic units.

## A tempting solution

It seems safest to derive both coefficients from one description of the solid, the Debye spectrum, and then to divide them.

**Conductivity from diffusivity.** Suppose the energy of a mode spreads with diffusivity $D$. If $u$ is the energy density of such modes and $C$ their heat capacity per volume, the heat flux is $-D\nabla u=-CD\nabla T$. The modes therefore contribute $CD$ to $\kappa$. A classical mode has heat capacity $k_B$, so a set of modes with density of states $g(\omega)$ per volume gives

$$
\kappa=k_B\int g(\omega)D(\omega)\,d\omega .
$$

**Diffusivity from random flights.** Let energy make independent flights in random directions, with exponentially distributed lengths of mean $\ell$, at a rate $\Gamma$. The mean square length of one flight is

$$
\int_0^\infty s^2\,\frac{e^{-s/\ell}}{\ell}\,ds=2\ell^2 .
$$

Cross terms between independent flights average to zero, so after a time $t$ the mean square displacement is $2\ell^2\Gamma t$. In three dimensions it is also $6Dt$. Hence

$$
D=\tfrac13\,\ell^2\Gamma .
$$

**Cahill's model.** In branch $i$, with speed $v_i$, a flight lasts on average half a period, $\tau=\pi/\omega$. Then $\Gamma=\omega/\pi$ and $\ell=\pi v_i/\omega$, which is half a wavelength. This gives

$$
D_C=\frac13\left(\frac{\pi v_i}{\omega}\right)^2\frac{\omega}{\pi}=\frac{\pi v_i^2}{3\omega}.
$$

A Debye branch has $\omega=v_ik$ for all wavenumbers up to $k_D$. The number of modes per volume in $dk$ is $4\pi k^2dk/(2\pi)^3=k^2dk/(2\pi^2)$. Each branch must hold $n$ modes, so $k_D^3/(6\pi^2)=n$ and $k_D=(6\pi^2n)^{1/3}$. With $k=\omega/v_i$ the density of states is $g_i=\omega^2/(2\pi^2v_i^3)$, and

$$
\kappa_i=k_B\int_0^{v_ik_D}\frac{\omega^2}{2\pi^2v_i^3}\,\frac{\pi v_i^2}{3\omega}\,d\omega
=\frac{k_B}{6\pi v_i}\,\frac{v_i^2k_D^2}{2}
=\frac{k_Bv_ik_D^2}{12\pi}.
$$

The three speeds add up to $2v_T+v_L=3v$. This is where the arithmetic mean comes from. The sum is

$$
\kappa_C=\frac{k_D^2}{4\pi}k_Bv=\frac{(6\pi^2)^{2/3}}{4\pi}\,k_Bn^{2/3}v .
$$

The cube of the numerical factor is $36\pi^4/(64\pi^3)=9\pi/16$, which is also the cube of $\frac32(\pi/6)^{1/3}$. Therefore

$$
A_C=\frac32\left(\frac{\pi}{6}\right)^{1/3}=1.209,
$$

in agreement with the published 1.21.

**Diffuson model.** Now the mean flight length is the atomic spacing $d=n^{-1/3}$, whatever the frequency. Energy attempts a transfer twice per period $2\pi/\omega$, and every attempt succeeds, so $\Gamma=2\,\omega/(2\pi)=\omega/\pi$. Then

$$
D_d=\frac{d^2\Gamma}{3}=\frac{\omega}{3\pi n^{2/3}} .
$$

There are $3n$ modes per volume. If $\langle\omega\rangle$ is their mean frequency, then $\int g\,\omega\,d\omega=3n\langle\omega\rangle$ and

$$
\kappa_d=k_B\,\frac{3n\langle\omega\rangle}{3\pi n^{2/3}}=\frac{k_Bn^{1/3}\langle\omega\rangle}{\pi}.
$$

In a Debye branch the mean frequency is

$$
\frac{\int_0^{v_ik_D}\omega^3d\omega}{\int_0^{v_ik_D}\omega^2d\omega}
=\frac{(v_ik_D)^4/4}{(v_ik_D)^3/3}=\frac34v_ik_D .
$$

All branches hold equally many modes, so $\langle\omega\rangle=\frac34k_Dv$, and the coefficient becomes

$$
A_{\rm Debye}=\frac{3}{4\pi}(6\pi^2)^{1/3}=0.931 .
$$

The ratio to Cahill's coefficient is $0.931/1.209=0.770$. The tempting conclusion is that the diffuson estimate is 23 percent lower, and that the stated 37 percent is an error.

## Where the fault lies

The integrals are right. The fault is the replacement of $\langle\omega\rangle$ by $\frac34k_Dv$, followed by the belief that the result is the published diffuson coefficient. It is not: the calculation gives 0.931, and the problem concerns 0.76. The 23 percent answers another question, namely how the two transport rules differ when both act on a Debye spectrum.

Cahill's coefficient has the Debye spectrum built into it. The diffuson formula $\kappa_d=k_Bn^{1/3}\langle\omega\rangle/\pi$ does not. It needs a mean frequency, and a sound speed alone does not supply one. Some further statement about the spectrum has to connect $\langle\omega\rangle$ with $v$, and the coefficient depends on that statement.

## Solution

**(a) The comparison.** Both published estimates multiply the same quantity $k_Bn^{2/3}v$, which cancels:

$$
\frac{\kappa_d}{\kappa_C}=\frac{0.76}{1.21}=0.628,\qquad
1-\frac{\kappa_d}{\kappa_C}=0.372 .
$$

The diffuson estimate is 37 percent lower, relative to Cahill's value. Taken relative to the diffuson value, the same difference is $1.21/0.76-1=0.592$, so Cahill's estimate is 59 percent higher.

The coefficient 0.76 is given to two digits and may stand for anything from 0.755 to 0.765. With the unrounded $A_C=1.209$, the reduction then lies between 36.7 and 37.6 percent. The figure of 37 percent is thus good to about half a percentage point as a comparison of the two formulas. It says nothing about how close either formula comes to a measured conductivity.

**(b) The implied mean frequency.** Setting the hopping result equal to the published form gives

$$
\frac{k_Bn^{1/3}\langle\omega\rangle}{\pi}=0.76\,k_Bn^{2/3}v
\quad\Longrightarrow\quad
\langle\omega\rangle=0.76\,\pi\,n^{1/3}v=2.39\,n^{1/3}v .
$$

Division by $k_Dv=(6\pi^2)^{1/3}n^{1/3}v$ turns this into

$$
\langle\omega\rangle=0.613\,k_Dv ,
$$

to be compared with $0.75\,k_Dv$ for the Debye spectrum. The reduction of 37 percent can now be split into two factors:

$$
\frac{0.76}{1.209}=\frac{0.931}{1.209}\times\frac{0.613}{0.75}
\approx0.770\times0.817 .
$$

The first factor comes from the change of transport rule, the second from the lower mean frequency.

The first factor has a simple physical reading. At a given frequency in branch $i$,

$$
\frac{D_d}{D_C}=\frac{\omega}{3\pi n^{2/3}}\,\frac{3\omega}{\pi v_i^2}
=\left(\frac{d}{\pi v_i/\omega}\right)^2 .
$$

This is the square of the atomic spacing divided by half the wavelength. Both models take $\omega/\pi$ steps per unit time; they differ in the length of the step. For long waves Cahill's step is the longer one and his diffusivity is larger. The two are equal at $\omega=\pi v_in^{1/3}=(\pi/6)^{1/3}v_ik_D$, about four fifths of the branch cutoff, and above it the diffuson value is larger. To compare the conductivities, this ratio must be averaged with the weight $g_iD_C\propto\omega$ that each frequency has in Cahill's integral. With that weight the mean of $\omega^2$ is $(v_ik_D)^2/2$, so the ratio is

$$
\frac{k_D^2}{2\pi^2n^{2/3}}=\frac{(6\pi^2)^{2/3}}{2\pi^2}=0.770,
$$

the same value as before.

**(c) The model solid.** The mean speed is

$$
v=\frac{2(3000)+5000}{3}\ \mathrm{m/s}=3667\ \mathrm{m/s}.
$$

With $n^{2/3}=1.357\times10^{19}\ \mathrm{m^{-2}}$, the common factor is

$$
k_Bn^{2/3}v=(1.381\times10^{-23})(1.357\times10^{19})(3667)\ \mathrm{W/(m\,K)}=0.687\ \mathrm{W/(m\,K)} .
$$

The two estimates follow:

$$
\kappa_C=1.21\times0.687=0.83\ \mathrm{W/(m\,K)},\qquad
\kappa_d=0.76\times0.687=0.52\ \mathrm{W/(m\,K)} .
$$

They differ by 0.31 W/(m K), which is 37 percent of the first. With $k_D=1.436\times10^{10}\ \mathrm{m^{-1}}$, the implied mean frequency is $0.613\,k_Dv=3.2\times10^{13}$ rad/s, while the Debye spectrum would give $3.9\times10^{13}$ rad/s.

## Is the lower mean frequency reasonable?

Part (b) inferred a frequency from a coefficient; it did not derive the coefficient. One can still ask whether a spectrum with a mean below $0.75\,k_Dv$ is to be expected. A lattice of atoms offers a case that can be computed.

Take a face-centred cubic crystal with cube edge $a$, atoms of mass $M$, and springs of constant $K$ along the lines to the 12 nearest neighbours. For a wave with wavevector $\mathbf k$, the squared frequencies are the eigenvalues of

$$
\mathsf D(\mathbf k)=\frac KM\sum_{\mathbf r}\left[1-\cos(\mathbf k\cdot\mathbf r)\right]\hat{\mathbf r}\hat{\mathbf r}^{T},
$$

where $\mathbf r$ runs over the neighbour vectors. For small $\mathbf k$ the bracket becomes $(\mathbf k\cdot\mathbf r)^2/2$, and this form gives the sound speeds. Since $1-\cos x\le x^2/2$ for every real $x$, and each matrix $\hat{\mathbf r}\hat{\mathbf r}^T$ has no negative eigenvalue, replacing the bracket by its small-$\mathbf k$ form cannot lower any eigenvalue of the sum. In this lattice, then, no branch rises above its own sound line $\omega=v_i(\hat{\mathbf k})k$.

This bending lowers the mean frequency. The allowed wavevectors also fill a polyhedron instead of the Debye sphere, which changes the average too, so the net effect has to be computed. The result is $\langle\omega\rangle=1.928\sqrt{K/M}$, with a sound speed, averaged over directions and branches, of $0.5535\,a\sqrt{K/M}$. As $n=4/a^3$,

$$
A_{\rm fcc}=\frac{\langle\omega\rangle}{\pi n^{1/3}v}
=\frac{1.928}{\pi\,4^{1/3}\,(0.5535)}=0.699 ,
$$

and $\langle\omega\rangle=0.563\,k_Dv$. The implied value $0.613\,k_Dv$ lies between this lattice and the Debye spectrum. The lattice result is 42 percent below Cahill's coefficient, so 37 percent is not a universal consequence of diffuson transport. The crystal serves here only as a source of a spectrum. Its own vibrations are propagating waves, and the hopping rule would not describe its heat conduction.

## Conditions on the result

**The step-length convention.** The factor $\frac13$ in $D_d$ belongs to flights of exponentially distributed length. If every hop had the fixed length $d$, the mean square step would be $d^2$ instead of $2d^2$, and $D$ would be $d^2\Gamma/6$. Simulated random walks give $D/(d^2\Gamma)=0.334$ and $0.168$ for the two cases, in agreement with $\frac13$ and $\frac16$ within the sampling error. With fixed hops, the coefficient 0.76 would require twice the mean frequency found in (b), about $1.23\,k_Dv$. That is well above the Debye mean, whereas the bending of branches seen in the lattice acts in the other direction. The reading in (b) therefore rests on the factor $\frac13$. The ratio in (a) does not, since it uses the published coefficients as they stand.

**The same mean speed.** The cancellation in (a) requires the same $v$ in both formulas. Another average in common use is the Debye mean, chosen to reproduce the number of low-frequency modes, which is proportional to $\sum_iv_i^{-3}$:

$$
v_D=\left[\frac13\left(\frac2{v_T^3}+\frac1{v_L^3}\right)\right]^{-1/3}=3319\ \mathrm{m/s}
$$

for the model solid. It gives more weight to the slow transverse branches. If $v_D$ is put into the diffuson formula and $v$ into Cahill's, the ratio becomes $0.628\times3319/3667=0.568$, and the diffuson estimate appears to be 43 percent lower. The extra six percentage points come from the mismatch of averages and have no physical content.

**High temperature.** At finite $T$ a mode has the heat capacity

$$
c=k_B\left[\frac{x/2}{\sinh(x/2)}\right]^2,\qquad x=\frac{\hbar\omega}{k_BT}.
$$

For small $y=x/2$, $\sinh y/y\approx1+y^2/6$, so $c/k_B\approx1-y^2/3=1-x^2/12$. Consider one Debye branch with Debye temperature $\Theta=\hbar v_ik_D/k_B$, and write $\omega=u\,v_ik_D$, so that $x=u\Theta/T$. In Cahill's integral the weight is $gD_C\propto u$, and the mean of $u^2$ is $(1/4)/(1/2)=1/2$. In the diffuson integral it is $gD_d\propto u^3$, and the mean is $(1/6)/(1/4)=2/3$. To leading order the classical values are multiplied by

$$
1-\frac{1}{24}\left(\frac{\Theta}{T}\right)^2\ \text{(Cahill)},\qquad
1-\frac{1}{18}\left(\frac{\Theta}{T}\right)^2\ \text{(diffuson, Debye spectrum)} .
$$

The diffuson conductivity falls faster on cooling because it relies more on high frequencies, which freeze out first. In the model solid the Debye temperatures are 329 K for the transverse branches and 548 K for the longitudinal one, so 300 K is not in the classical regime. The full integrals give 0.762 W/(m K) for Cahill's model and 0.569 W/(m K) for the diffuson model with a Debye spectrum. Their ratio is 0.747, compared with 0.770 in the classical limit. The corresponding change for the published coefficient cannot be found from 0.76 alone, because it depends on the whole spectrum and not just on its mean.

In the opposite limit, $T\ll\Theta$, the upper limits of the integrals over $x$ may be taken to infinity. Cahill's integral $\int\omega\,c\,d\omega$ then scales as $T^2$ and the diffuson integral $\int\omega^3c\,d\omega$ as $T^4$. Their ratio vanishes as $T^2$, and no fixed percentage can describe it. The hopping picture also loses its basis there: the modes that remain excited have wavelengths much longer than $d$, and a hop of one atomic spacing is a poor description of a long sound wave.

The numerical output below gives the values used here to more digits.

## Computed values

```
Published diffuson coefficient (input): 0.76
Published Cahill coefficient (input): 1.21
Cahill coefficient, quadrature: 1.20899
Cahill coefficient, closed form: 1.20899
Debye diffuson coefficient, quadrature: 0.93052
Debye diffuson coefficient, closed form: 0.93053
Debye diffuson / Cahill: 0.7697
Debye diffuson below Cahill: 23.0 percent
Published ratio diffuson / Cahill: 0.6281
Diffuson below Cahill: 37.2 percent
Same, unrounded Cahill coefficient: 37.1 percent
Range from rounding of 0.76: 36.7 to 37.6 percent
Cahill above diffuson: 59.2 percent
Random flights, D/(d^2 rate): 0.3339
Fixed-length hops, D/(d^2 rate): 0.1675
fcc mean frequency: 1.9283 sqrt(K/M)
fcc mean sound speed: 0.5535 a sqrt(K/M)
fcc mean frequency / (kD v): 0.5631
fcc diffuson coefficient: 0.6986
fcc diffuson below Cahill: 42.2 percent
Number density n: 5.00e+28 m^-3
Transverse speed: 3000 m/s
Longitudinal speed: 5000 m/s
Arithmetic mean speed v: 3666.7 m/s
n^(2/3): 1.3572e+19 m^-2
kB: 1.380649e-23 J/K
kB n^(2/3) v: 0.6871 W/(m K)
Cahill conductivity (1.21): 0.8314 W/(m K)
Diffuson conductivity (0.76): 0.5222 W/(m K)
Difference: 0.3092 W/(m K)
Debye wavenumber kD: 1.4360e+10 m^-1
Mean frequency implied by 0.76: 3.2252e+13 rad/s
Debye mean frequency: 3.9489e+13 rad/s
Implied mean / (n^(1/3) v): 2.3876
Implied mean / (kD v): 0.6126
Debye mean speed: 3318.7 m/s
Diffuson below Cahill, mismatched speeds: 43.2 percent
Transverse Debye temperature: 329.0 K
Longitudinal Debye temperature: 548.4 K
Cahill conductivity at 300 K: 0.7616 W/(m K)
Debye diffuson conductivity at 300 K: 0.5692 W/(m K)
Debye diffuson / Cahill at 300 K: 0.7474
```
